# Image-force lowering and the ideality factor of a Schottky diode

**Setting.** A metal contacts an n-type semiconductor with uniform donor density $N$ at $x=0$; the semiconductor fills $x>0$. Barriers are in volts: each is an electron energy divided by the elementary charge $q$, measured from the metal Fermi level. Without the image force the barrier at the contact is $\phi_{b0}$, taken as independent of bias. In the neutral bulk the conduction-band edge lies $\phi_n$ above the electron Fermi level. Forward bias $V$ is positive and raises that Fermi level by $V$ relative to the metal. The thermal voltage is $V_T=kT/q$.

The static permittivity $\varepsilon_s$ governs the depletion layer. The image force acts on a moving electron, so its permittivity $\varepsilon_i$ may be different; it is taken as independent of bias. Current flows by thermionic emission over the barrier, without tunnelling or series resistance. The local ideality factor $n$ is defined by

$$\frac1n=V_T\frac{d}{dV}\ln\!\left[\frac{J}{1-e^{-V/V_T}}\right],$$

with the value at $V=0$ taken as a limit.

## Part (a): the field at the contact

**Question.** Use the depletion approximation to find the band profile, the depletion width $W$ and the surface field $E$ in terms of the band bending $\psi$. How does $\psi$ depend on bias?

**Answer.** For $0<x<W$ the charge density is $+qN$. The electrostatic potential has second derivative $-qN/\varepsilon_s$. The electron barrier $\phi(x)$ has the opposite sign, because the electron is negative, so

$$\phi''=\frac{qN}{\varepsilon_s}.$$

The field vanishes at $x=W$. One integration gives $\phi'=-qN(W-x)/\varepsilon_s$, and a second gives

$$\phi(x)=\phi_{b0}-Ex+\frac{qN}{2\varepsilon_s}x^2,\qquad E=\frac{qNW}{\varepsilon_s}.$$

Here $E$ is the magnitude of the field at the contact. The band bending is the total fall of this profile:

$$\psi=\phi(0)-\phi(W)=EW-\frac{qNW^2}{2\varepsilon_s}=\frac{qNW^2}{2\varepsilon_s}.$$

Therefore

$$W=\sqrt{\frac{2\varepsilon_s\psi}{qN}},\qquad E=\frac{2\psi}{W}=\sqrt{\frac{2qN\psi}{\varepsilon_s}}.$$

In the bulk the band edge lies at $\phi_n+V$ above the metal Fermi level, so

$$\psi=\phi_{b0}-\phi_n-V,\qquad \frac{d\psi}{dV}=-1.$$

The bending is counted from the unlowered barrier. This convention matters in part (c). The approximation requires $\psi\gg V_T$.

## Part (b): the lowering

**Question.** Add the image force. Assuming that the barrier top lies at $x_m\ll W$, find its position and the lowering $\Delta\phi$ as functions of $\psi$.

**Answer.** An electron at distance $x$ from the metal is attracted by an image charge $+q$ at distance $2x$ from it. The force has magnitude

$$\frac{q^2}{4\pi\varepsilon_i(2x)^2}=\frac{q^2}{16\pi\varepsilon_i x^2}.$$

Taking the electron from $x$ to infinity costs the integral of this force, $q^2/(16\pi\varepsilon_i x)$. Its potential energy at $x$ is minus that amount. After division by $q$, and with the quadratic term of the band profile dropped because $x\ll W$,

$$\phi(x)=\phi_{b0}-Ex-\frac{a}{x},\qquad a=\frac{q}{16\pi\varepsilon_i}.$$

The condition $\phi'=-E+a/x^2=0$ gives

$$x_m=\sqrt{\frac{a}{E}}=\sqrt{\frac{q}{16\pi\varepsilon_iE}}.$$

Since $\phi''=-2a/x^3<0$, this is a maximum. There $a/x_m=Ex_m$: the applied field and the image force contribute equally to the lowering. Hence

$$\Delta\phi=2Ex_m=\sqrt{\frac{qE}{4\pi\varepsilon_i}}.$$

Inserting $E$ from part (a) under the root,

$$\Delta\phi=\left[\frac{q^2}{16\pi^2\varepsilon_i^2}\,\frac{2qN\psi}{\varepsilon_s}\right]^{1/4}
=\left[\frac{q^3N\psi}{8\pi^2\varepsilon_i^2\varepsilon_s}\right]^{1/4}.$$

The fourth root comes from two square roots: the field varies as $\psi^{1/2}$ and the lowering as $E^{1/2}$.

## Part (c): the ideality factor

**Question.** Find $1/n$ in terms of $\Delta\phi$ and $\psi$ alone. What would the slope of a plain plot of $\ln J$ against $V$ give instead?

**Answer.** Electrons from the metal must climb $\phi_{b0}-\Delta\phi$. Those from the semiconductor start from a Fermi level higher by $V$, so their flux is larger by $e^{V/V_T}$. With a Richardson constant $A^*$ independent of bias, the net current density is

$$J=A^*T^2e^{-(\phi_{b0}-\Delta\phi)/V_T}\left(e^{V/V_T}-1\right).$$

Since $e^{V/V_T}-1=e^{V/V_T}(1-e^{-V/V_T})$, the logarithm in the definition is

$$\ln\!\left[\frac{J}{1-e^{-V/V_T}}\right]=\ln(A^*T^2)-\frac{\phi_{b0}-\Delta\phi}{V_T}+\frac{V}{V_T}.$$

Multiplying its derivative by $V_T$ leaves

$$\frac1n=1+\frac{d\Delta\phi}{dV}.$$

Because $\Delta\phi\propto\psi^{1/4}$, its derivative is $d\Delta\phi/d\psi=\Delta\phi/(4\psi)$. The chain rule with $d\psi/dV=-1$ gives

$$\frac{d\Delta\phi}{dV}=-\frac{\Delta\phi}{4\psi},$$

and therefore

$$\boxed{\frac1n=1-\frac{\Delta\phi}{4\psi}}$$

Forward bias weakens the surface field and so reduces the lowering. The effective barrier rises, the ratio $J/(1-e^{-V/V_T})$ grows more slowly than $e^{V/V_T}$, and $n>1$. The permittivities enter through $\Delta\phi$. The doping enters through $\Delta\phi$ and, more weakly, through $\phi_n$ in $\psi$. The factor $1/4$ is the exponent of $\psi$.

The bending in the denominator is $\phi_{b0}-\phi_n-V$. If the lowered barrier were used there, with $\Delta\phi$ in the numerator left unchanged, the denominator would contain $\psi-\Delta\phi$, and the predicted deficit $1-1/n$ would be too large by the factor $\psi/(\psi-\Delta\phi)$.

For the plain semilog slope, the factor $e^{V/V_T}-1$ contributes

$$V_T\frac{d}{dV}\ln\left(e^{V/V_T}-1\right)=\frac{e^{V/V_T}}{e^{V/V_T}-1}=1+\frac{1}{e^{V/V_T}-1}.$$

For $V>0$ it follows that

$$V_T\frac{d\ln J}{dV}=\frac1n+\frac1{e^{V/V_T}-1}.$$

The last term comes from the opposing flux out of the metal. It has the opposite sign to the image-force deficit and can exceed it at low bias.

A slope taken between two biases $V_1<V_2$, after division of $J$ by $1-e^{-V/V_T}$, gives the average of the local $1/n$:

$$\left\langle\frac1n\right\rangle=1-\frac{\Delta\phi(V_1)-\Delta\phi(V_2)}{V_2-V_1}.$$

## Part (d): geometry and band curvature

**Question.** Restore the quadratic term of the band profile. Show how $1-1/n$ is related to the position of the barrier top, and find the first correction to the result of part (c).

**Answer.** The full profile is

$$\phi(x,V)=\phi_{b0}-E(V)x+\frac{qN}{2\varepsilon_s}x^2-\frac ax.$$

The height of its maximum changes with bias both explicitly and through the movement of $x_m$:

$$\frac{d\phi_{\rm top}}{dV}=\frac{\partial\phi}{\partial x}\bigg|_{x_m}\frac{dx_m}{dV}+\frac{\partial\phi}{\partial V}\bigg|_{x_m}.$$

The first term vanishes because $\partial\phi/\partial x=0$ at a maximum. In the second, only $E$ depends on bias. Differentiating $E^2=2qN\psi/\varepsilon_s$ gives $2E\,dE/dV=-2qN/\varepsilon_s$, so

$$\frac{dE}{dV}=-\frac{qN}{\varepsilon_sE}=-\frac1W,$$

where the last step uses $E=qNW/\varepsilon_s$. Hence

$$1-\frac1n=\frac{d\phi_{\rm top}}{dV}=\frac{x_m}{W}.$$

The deficit is the fraction of the depletion width that lies between the metal and the barrier top. Within the depletion model this holds with the full parabola. In the constant-field limit it agrees with part (c), since $\Delta\phi/(4\psi)=2Ex_m/(2EW)=x_m/W$.

To find the correction, let $x_0=\sqrt{a/E}$ be the constant-field position, and define $r=x_0/W$ and $u=x_m/W$. Since $qN/\varepsilon_s=E/W$, the condition for the maximum is

$$-E+E\frac{x_m}{W}+\frac{a}{x_m^2}=0.$$

Division by $E$ and multiplication by $u^2$ give $u^2(1-u)=r^2$. For small $r$,

$$u=r(1-u)^{-1/2}\simeq r\left(1+\frac r2\right).$$

The quarter formula gives $r$, so its relative error from curvature is $r/2$ to leading order.

The function $u^2(1-u)$ has its largest value, $4/27$, at $u=2/3$. A barrier maximum therefore exists only for $r<\sqrt{4/27}=0.385$. As flat band is approached, $r\propto\psi^{-3/4}$ grows and the small-$r$ result fails.

## Part (e): mobile electrons at the depletion edge

**Question.** The depletion approximation omits the electrons that remain near $x=W$. How do they change the result when $\psi\gg V_T$?

**Answer.** Let $\vartheta(x)$ be the local bending, equal to $\psi$ at the contact and zero in the bulk. If the electron Fermi level is flat across the layer, the electron density is $Ne^{-\vartheta/V_T}$ and

$$\vartheta''=\frac{qN}{\varepsilon_s}\left(1-e^{-\vartheta/V_T}\right).$$

Multiply by $\vartheta'$, which turns the left side into the derivative of $\vartheta'^2/2$, and integrate from the bulk, where $\vartheta=\vartheta'=0$, to the contact:

$$\frac{E^2}{2}=\frac{qN}{\varepsilon_s}\left[\psi-V_T\left(1-e^{-\psi/V_T}\right)\right].$$

For $\psi\gg V_T$ the exponential is negligible, so $E^2=2qN(\psi-V_T)/\varepsilon_s$. The constant-field lowering, now called $\Delta\phi_T$, varies as $(\psi-V_T)^{1/4}$. Repeating the differentiation of part (c) gives

$$1-\frac1n=\frac{\Delta\phi_T}{4(\psi-V_T)}.$$

The tail weakens the field, but it also makes the lowering change faster with bias. Since $\Delta\phi_T/(\psi-V_T)\propto(\psi-V_T)^{-3/4}$, the net effect is a larger deficit.

## Part (f): a gallium nitride power diode

**Question.** Evaluate the result at 300 K and $V=0.30$ V for $N=10^{16}\ \mathrm{cm^{-3}}$, $\phi_{b0}=1.00$ V, relative permittivities 10 (static) and 5.4 (image), and an electron mass of 0.20 free-electron masses. Discuss the choice of image permittivity and the dependence on bias.

**Answer.** The mass gives a band density of states $N_c=2.244\times10^{18}\ \mathrm{cm^{-3}}$. With $V_T=25.85$ mV,

$$\phi_n=V_T\ln\frac{N_c}{N}=0.140\ \mathrm V,\qquad \psi=1.00-0.14-0.30=0.56\ \mathrm V.$$

Part (a) gives $W=248.8$ nm, and then

$$E=\frac{2\times0.56\ \mathrm V}{248.8\ \mathrm{nm}}=0.045\ \mathrm{MV/cm}.$$

Part (b) gives $x_m=3.85$ nm and $\Delta\phi=34.65$ mV. The deficit is

$$\frac{\Delta\phi}{4\psi}=\frac{0.03465}{4\times0.560}=0.0155,\qquad n=\frac1{1-0.0155}=1.016.$$

The geometric form agrees: $3.85/248.8=0.0155$. As a test, the barrier maximum was located numerically, inserted in the current and differentiated by finite differences. This gave $1/n=0.98453$, equal to the formula at the printed precision.

**Image permittivity.** At the mean thermal speed an electron crosses from the barrier top to the metal in 16 fs. For a polar phonon energy of 0.09 eV, the lattice has an inverse angular frequency of 7.3 fs and a period of 46 fs. The transit time lies between these, so neither a frozen nor a fully responding lattice is clearly justified. With the static value in the image force, the deficit falls to 0.0114. This choice matters more than any of the corrections to the band profile.

**Dependence on bias.** The deficit varies as $\psi^{-3/4}$. From zero bias to 0.5 V, $n$ rises from 1.011 to 1.022. Over the same interval the lowering falls from 38.57 to 31.03 mV, so the two-point average is

$$\left\langle\frac1n\right\rangle=1-\frac{0.03857-0.03103}{0.5}=0.985,$$

or an apparent constant $n$ of 1.015.

At 0.1 V the local value is $n=1.012$, but the plain semilog slope gives 0.991. The opposing flux adds 0.0213 to $1/n$, more than the image-force deficit removes. An apparent ideality below one is thus a consequence of the plotting method here.

In reverse bias $n$ approaches one while the lowering keeps growing. At $-10$ V, $n=1.002$ and $\Delta\phi=72.71$ mV. Relative to the zero-bias lowering, the thermionic prefactor has grown by

$$\exp\!\left(\frac{72.71-38.57}{25.85}\right)=3.7.$$

A local ideality close to one therefore does not mean that the reverse current saturates: a small slope has accumulated over 10 V.

## Part (g): limits of the model

**Question.** Estimate the main omitted effects at 0.30 V. Can a measured ideality be used to determine $\Delta\phi$?

**Answer.** Band curvature raises the deficit from 0.0155 to 0.0156, as expected from $r/2=0.8\%$. The mobile-electron tail, taken alone, raises it to 0.0160.

**Tunnelling.** A WKB estimate for the rounded barrier, with an inverted parabola used above its top, raises the current by a factor 1.044. In this estimate forward bias weakens the enhancement and adds 0.0016 to the deficit. At $-10$ V the same estimate gives a factor of 1.55.

WKB leaves out quantum reflection from the steep image potential next to the metal. A solution of the wave equation at 0.30 V, for an abrupt metal with the same electron mass and a band bottom 2 to 10 V below the barrier top, gives a current factor between about 0.5 and 0.3. The deficit then changes by about $-0.003$ to $-0.005$. These numbers depend on the model of the contact, but they show that the WKB estimate does not settle even the sign of the total wave correction.

**Finite diffusion speed.** In the drift-diffusion picture, transport through the depletion layer divides the current by about $1+s$, where $s=v_R/v_D$. Here $v_R=A^*T^2/(qN_c)=6.0\times10^6$ cm/s is the emission speed. For a mobility of 1000 cm²/Vs, $v_D=\mu E=4.5\times10^7$ cm/s, so $s=0.134$. Since $v_D\propto\psi^{1/2}$, $ds/dV=s/(2\psi)$, and the addition to the deficit is

$$V_T\frac{d\ln(1+s)}{dV}=\frac{V_T}{2\psi}\frac{s}{1+s}=0.0027.$$

These figures use a triangular barrier. The image force rounds the top and lengthens the region that limits diffusion; counted from the barrier top, this raises $s$ to 0.187 and the addition to 0.0032, and with band curvature included as well, to 0.195 and 0.0037. Neither figure is a reliable correction here. The assumed mobility implies a mean free path of about 27 nm at the mean thermal speed, longer than the distance $V_T/E\approx5.7$ nm over which the triangular barrier falls by $V_T$. Drift-diffusion is therefore not justified near the barrier top. The value of $v_D$ also exceeds realistic drift speeds in GaN.

**Smaller effects and temperature.** Series resistance of a 10 µm drift layer alone adds $3.4\times10^{-7}$ at 0.30 V, but the term grows with the current and reaches 0.027 at 0.6 V. At 300 K degeneracy shifts $\phi_n$ by 0.04 mV. The surface field is 1.5% of a rough breakdown field of 3 MV/cm. At 425 K, with bias and $\phi_{b0}$ held fixed, $\phi_n$ is larger, $\psi$ falls to 0.483 V and the deficit rises to 0.0173.

**Comparison with real diodes.** The doping and barrier are rough typical values for a nickel contact on a GaN power-diode drift layer. Good diodes of this kind have idealities of roughly 1.0 to 1.1, so the calculated 1.016 lies at the low end. Real contacts can break the assumption that $\phi_{b0}$ is independent of bias. Consider an interfacial layer of thickness $d$ and permittivity $\varepsilon_l$, transparent to electrons and free of charge. Continuity of electric displacement gives it a voltage $\varepsilon_sEd/\varepsilon_l$, which lowers the barrier. With $dE/dV=-1/W$, this voltage by itself adds to the deficit

$$\frac{\varepsilon_s}{\varepsilon_l}\frac dW.$$

For $d=1$ nm and a relative permittivity of 4, this is $2.5/248.8=0.010$. The layer also moves the metal away from the semiconductor, and this changes the image force at the same order in $d$. Let $\varepsilon_l'$ be the permittivity of the layer for the image force. For $x\gg d$ the layer acts like a semiconductor thickness $\varepsilon_i d/\varepsilon_l'$, so the image term becomes $-a/(x+\varepsilon_i d/\varepsilon_l')$. The barrier top moves closer to the semiconductor surface by that length, and by part (d) the deficit falls by that length divided by $W$. The net addition to leading order is

$$\left(\frac{\varepsilon_s}{\varepsilon_l}-\frac{\varepsilon_i}{\varepsilon_l'}\right)\frac dW,$$

which vanishes, as it must, for a layer with the permittivities of the semiconductor. With a relative permittivity of 4 for both $\varepsilon_l$ and $\varepsilon_l'$ it is $1.15/248.8=0.0046$. The full image potential of the layered structure gives 0.0042, which raises $n$ to about 1.020. Interface charge and lateral variation of the barrier are not included, and their effect is not estimated here.

**Inferring the lowering.** Solving the result for $\Delta\phi$ gives $4\psi(1-1/n)$, which attributes the whole deficit to the image force. Other contributions would then be counted as lowering. For example, an addition of 0.0037, the size given by the drift-diffusion formula with the rounded barrier, would by itself make the inferred lowering too large by $0.0037/0.0155\approx24\%$. Tunnelling and quantum reflection shift it further, by an amount and sign that depend on the contact. The inversion is justified only when the other contributions to $1-1/n$ are known to be small compared with $\Delta\phi/(4\psi)$.

## Calculated quantities

```
INPUTS (rough GaN-like values)
doping = 1.0e+16 cm^-3; unlowered barrier = 1.00 eV
forward bias = 0.30 V; temperature = 300 K
relative permittivity: static 10.0, image 5.4
mass = 0.20 electron masses; mobility = 1000 cm2/Vs
drift layer = 10 um; phonon energy = 0.09 eV
MAIN CASE
thermal voltage = 25.85 mV
band density of states = 2.244e+18 cm^-3
bulk Fermi distance = 0.1400 V
band bending = 0.5600 V
depletion width = 248.8 nm
surface field = 0.0450 MV/cm
barrier-top position = 3.848 nm
barrier lowering = 34.65 meV
lowering/(4 bending) = 0.01547; top position/width = 0.01547
1/n formula = 0.98453; from current slope = 0.98453
ideality n = 1.01571
current density = 1.438e-05 A/cm2
BIAS TABLE: V (V), bending (V), field (MV/cm), lowering (meV), n
 -10.0   10.8600   0.1982    72.71   1.00168
  -1.0    1.8600   0.0820    46.77   1.00633
   0.0    0.8600   0.0558    38.57   1.01134
   0.3    0.5600   0.0450    34.65   1.01571
   0.5    0.3600   0.0361    31.03   1.02202
PLAIN SEMILOG SLOPE at 0.1 V
apparent n = 0.99104; defined n = 1.01245
additional term in 1/n = 0.02134
NEGLECTED EFFECTS at the main bias
transit time top to metal = 16.0 fs
phonon period = 46.0 fs; inverse angular frequency = 7.3 fs
1-1/n with static image permittivity = 0.01137
1-1/n with band curvature = 0.01559
1-1/n with mobile-electron tail = 0.01602
tunnelling: current factor = 1.0438, change of 1-1/n = +0.00162
tunnelling current factor at -10 V = 1.549
emission speed = 6.02e+06 cm/s; drift speed = 4.50e+07 cm/s
finite diffusion speed: change of 1-1/n = -0.00272 (sign below)
diffusion contribution added to 1-1/n = +0.00272
series resistance: change of 1-1/n = 3.5e-07
degeneracy shift of Fermi distance = 0.041 mV
at 425 K: bending = 0.4826 V, 1-1/n = 0.01729
field/breakdown field: 0.0150 at main bias, 0.0661 at -10 V
```
